# Valence maximum of a zincblende crystal from Harrison's tight-binding model: a program that tests the result

```python
"""Valence maximum of a zincblende crystal in nearest-neighbour tight binding.

Result under test:
    E_v = (e_c + e_a)/2 - sqrt(((e_c - e_a)/2)**2 + V**2)
e_c, e_a : cation and anion p energies (eV)
V        : p-p coupling at the zone centre, summed over four bonds (eV)
The formula is compared with the full eight-orbital (s and p) Hamiltonian,
built bond by bond. Effects outside the model are then sized with rough
GaAs-like values. Energies are in eV and lengths in nm unless stated.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

e_c, e_a, V = -5.7, -9.0, 1.8
s_c, s_a = -11.5, -18.9              # rough s energies, cation and anion


def valence_top(cation, anion, coupling):
    return (cation + anion) / 2 - np.hypot((cation - anion) / 2, coupling)


mean = (e_c + e_a) / 2
half = (e_c - e_a) / 2
root = np.hypot(half, V)
E_v = valence_top(e_c, e_a, V)
E_anti = mean + root

# Bond couplings: ratios from Harrison's older coefficients, scaled to give V
eta_ss, eta_sp, eta_sigma, eta_pi = -1.40, 1.84, 3.24, -0.81
eta_sum = 4 / 3 * (eta_sigma + 2 * eta_pi)
unit = V / eta_sum
V_ss, V_sp, V_sigma, V_pi = (
    unit * np.array([eta_ss, eta_sp, eta_sigma, eta_pi]))

# Bonds from anion to cation, cubic lattice constant set to 1
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def hamiltonian(k):
    """Orbitals: anion s, x, y, z, then cation s, x, y, z."""
    block = np.zeros((4, 4), complex)
    for bond in bonds:
        d = bond / np.linalg.norm(bond)
        hop = np.zeros((4, 4))
        hop[0, 0] = V_ss
        hop[0, 1:] = V_sp * d
        hop[1:, 0] = -V_sp * d
        hop[1:, 1:] = V_pi * np.eye(3) + (V_sigma - V_pi) * np.outer(d, d)
        block += np.exp(1j * np.dot(k, bond)) * hop
    H = np.diag([s_a, e_a, e_a, e_a, s_c, e_c, e_c, e_c]).astype(complex)
    H[:4, 4:] = block
    H[4:, :4] = block.conj().T
    return H


# Zone centre: decoupling, summed coupling, threefold level, weights
H0 = hamiltonian(np.zeros(3))
assert np.allclose(H0[0, 5:], 0) and np.allclose(H0[1:4, 4], 0)
assert np.allclose(H0[1:4, 5:], V * np.eye(3))
levels, vectors = np.linalg.eigh(H0)
assert np.allclose(levels[1:4], E_v, atol=1e-10)
assert np.sum(np.abs(levels - E_anti) < 1e-9) == 3
anion_weight = (1 + half / root) / 2
numerical_weight = np.sum(np.abs(vectors[1:4, 1]) ** 2)
assert abs(numerical_weight - anion_weight) < 1e-9
flipped = np.linalg.eigvalsh([[e_a, -V], [-V, e_c]])[0]
assert abs(flipped - E_v) < 1e-12

# Slope with coupling, from finite differences of diagonalized matrices
step = 1e-4
low = [np.linalg.eigvalsh([[e_a, v], [v, e_c]])[0]
       for v in (V - step, V + step)]
slope = -V / root
assert abs((low[1] - low[0]) / (2 * step) - slope) < 1e-6

# Is the zone centre the valence maximum? Mesh over the primitive cell
reciprocal = 2 * np.pi * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
n = 12
mesh = [np.array(f) @ reciprocal / n
        for f in itertools.product(range(n), repeat=3) if any(f)]
bands = np.linalg.eigvalsh(np.array([hamiltonian(k) for k in mesh]))
top_elsewhere = bands[:, 3].max()
assert top_elsewhere < E_v - 1e-3
conduction_min = min(levels[4], bands[:, 4].min())
assert conduction_min > E_v

# Bond length: what the older coefficient gives at the rough GaAs bond length.
# That coefficient belongs with shallower p energies, so the shift found here
# comes from mixing parameter sets and is no correction to E_v. The later
# coefficient, 1.28, suits p energies like these: it gives V = 1.62 eV and
# E_v = -9.67 eV, a small shift upwards.
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
bond_length = 0.245
V_bond = eta_sum * hbar2_m / bond_length**2
length_for_V = np.sqrt(eta_sum * hbar2_m / V)
E_v_bond = valence_top(e_c, e_a, V_bond)

# Polarization around a hole: Born cavity estimate, checked by field energy
eps = 11.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def born(radius):
    return coulomb / (2 * radius) * (1 - 1 / eps)


for radius in (bond_length / 2, bond_length):
    vacuum, medium = [
        quad(lambda r: coulomb / (2 * x * r**2), radius, np.inf)[0]
        for x in (1.0, eps)]
    assert abs(vacuum - medium - born(radius)) < 1e-6

# Spin-orbit coupling: twelve p states with rough atomic splittings
so_c, so_a = 0.10, 0.36
eps3 = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps3[i, j, k], eps3[j, i, k] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps3[:, :, q], pauli[q] / 2) for q in range(3))
H_so = (np.kron(np.array([[e_a, V], [V, e_c]]), np.eye(6))
        + np.kron(np.diag([so_a, so_c]) * 2 / 3, LS))
so_levels = np.linalg.eigvalsh(H_so)
assert np.ptp(so_levels[2:6]) < 1e-9
so_rise = so_levels[5] - E_v
so_split = so_levels[5] - so_levels[0]
so_first = (anion_weight * so_a + (1 - anion_weight) * so_c) / 3
assert abs(so_rise - so_first) < 2e-3

# Bond expansion on warming
expansion, warming = 6e-6, 100.0
V_warm = V / (1 + expansion * warming) ** 2
thermal = valence_top(e_c, e_a, V_warm) - E_v
assert abs(thermal - slope * (V_warm - V)) < 1e-5

hartree = const.physical_constants["Hartree energy in eV"][0]
assert abs(E_v + 9.79) < 0.005

print(f"cation p energy: {e_c:.2f} eV")
print(f"anion p energy: {e_a:.2f} eV")
print(f"zone-centre coupling V: {V:.2f} eV")
print(f"mean p energy M: {mean:.3f} eV")
print(f"half difference D: {half:.3f} eV")
print(f"D^2: {half**2:.4f} eV^2")
print(f"V^2: {V**2:.4f} eV^2")
print(f"D^2 + V^2: {root**2:.4f} eV^2")
print(f"square root R: {root:.4f} eV")
print(f"valence maximum, formula: {E_v:.4f} eV")
print(f"valence maximum, 8-orbital matrix: {levels[3]:.4f} eV")
print(f"valence maximum: {E_v / hartree:.4f} hartree")
print(f"antibonding p level: {E_anti:.4f} eV")
print(f"sum of the two levels: {E_v + E_anti:.4f} eV")
print(f"product of the two levels: {E_v * E_anti:.4f} eV^2")
print(f"e_c e_a - V^2: {e_c * e_a - V**2:.4f} eV^2")
print(f"drop below anion p energy: {e_a - E_v:.4f} eV")
print(f"anion weight: {anion_weight:.4f} (no unit)")
print(f"slope dE_v/dV: {slope:.4f} (no unit)")
print(f"slip, full difference used: {mean - np.hypot(2*half, V):.3f} eV")
print(f"slip, one bond only (V/4): {valence_top(e_c, e_a, V/4):.3f} eV")
print(f"rough s energies, cation, anion: {s_c:.1f}, {s_a:.1f} eV")
print(f"bond couplings ss, sp: {V_ss:.3f}, {V_sp:.3f} eV")
print(f"bond couplings sigma, pi: {V_sigma:.3f}, {V_pi:.3f} eV")
print(f"mesh points away from centre: {len(mesh)} (count)")
print(f"highest valence energy on them: {top_elsewhere:.3f} eV")
print(f"lowest fifth-band energy: {conduction_min:.3f} eV")
print(f"older scaling coefficient of V: {eta_sum:.2f} (no unit)")
print(f"hbar^2/m: {hbar2_m:.5f} eV nm^2")
print(f"rough GaAs bond length: {bond_length:.3f} nm")
print(f"bond length for given V, older coefficient: {length_for_V:.3f} nm")
print(f"V at rough GaAs bond length, older coefficient: {V_bond:.2f} eV")
print(f"E_v with that V (mixed parameter sets): {E_v_bond:.2f} eV")
print(f"shift from given-V result (mixed sets): {E_v_bond - E_v:.2f} eV")
print(f"rough dielectric constant: {eps:.0f} (no unit)")
print(f"polarization rise, radius one bond: {born(bond_length):.1f} eV")
print(f"polarization rise, half a bond: {born(bond_length/2):.1f} eV")
print(f"rough atomic splittings, cation, anion: {so_c:.2f}, {so_a:.2f} eV")
print(f"spin-orbit rise of the top: {so_rise:.3f} eV")
print(f"spin-orbit rise, first order: {so_first:.3f} eV")
print(f"split-off energy: {so_split:.3f} eV")
print(f"rough linear expansion: {expansion:.1e} 1/K")
print(f"warming: {warming:.0f} K")
print(f"shift by bond expansion: {thermal * 1000:.2f} meV")
print("verified")
```

Output:

```
cation p energy: -5.70 eV
anion p energy: -9.00 eV
zone-centre coupling V: 1.80 eV
mean p energy M: -7.350 eV
half difference D: 1.650 eV
D^2: 2.7225 eV^2
V^2: 3.2400 eV^2
D^2 + V^2: 5.9625 eV^2
square root R: 2.4418 eV
valence maximum, formula: -9.7918 eV
valence maximum, 8-orbital matrix: -9.7918 eV
valence maximum: -0.3598 hartree
antibonding p level: -4.9082 eV
sum of the two levels: -14.7000 eV
product of the two levels: 48.0600 eV^2
e_c e_a - V^2: 48.0600 eV^2
drop below anion p energy: 0.7918 eV
anion weight: 0.8379 (no unit)
slope dE_v/dV: -0.7372 (no unit)
slip, full difference used: -11.109 eV
slip, one bond only (V/4): -9.060 eV
rough s energies, cation, anion: -11.5, -18.9 eV
bond couplings ss, sp: -1.167, 1.533 eV
bond couplings sigma, pi: 2.700, -0.675 eV
mesh points away from centre: 1727 (count)
highest valence energy on them: -9.882 eV
lowest fifth-band energy: -9.245 eV
older scaling coefficient of V: 2.16 (no unit)
hbar^2/m: 0.07620 eV nm^2
rough GaAs bond length: 0.245 nm
bond length for given V, older coefficient: 0.302 nm
V at rough GaAs bond length, older coefficient: 2.74 eV
E_v with that V (mixed parameter sets): -10.55 eV
shift from given-V result (mixed sets): -0.76 eV
rough dielectric constant: 11 (no unit)
polarization rise, radius one bond: 2.7 eV
polarization rise, half a bond: 5.3 eV
rough atomic splittings, cation, anion: 0.10, 0.36 eV
spin-orbit rise of the top: 0.106 eV
spin-orbit rise, first order: 0.106 eV
split-off energy: 0.318 eV
rough linear expansion: 6.0e-06 1/K
warming: 100 K
shift by bond expansion: 1.59 meV
verified
```
